\section*{How Much Water Can a Clear Night Sky Freeze?}

\section*{Problem}

A shallow tray holds a layer of fresh water 10 mm deep, initially at 0 $^\circ$C throughout. It lies under a clear night sky and loses heat by thermal radiation at a steady net rate of $q=60$ W/m$^2$ for ten hours. Net means emission minus absorbed sky radiation.

(a) If no other heat enters or leaves, how much water can freeze?

(b) The ice must become colder than 0 $^\circ$C to carry heat to its surface. How much does this change the answer?

(c) Is 60 W/m$^2$ a reasonable loss, and what happens if the sky, rather than the loss, is held fixed?

(d) How do air, a warm base and a warm start alter the result? Can more water freeze than in (a)?

Use these rough typical properties: latent heat of freezing $L=334$ kJ/kg; densities $\rho_w=1000$ kg/m$^3$ for water and $\rho_i=917$ kg/m$^3$ for ice; for ice, conductivity $k=2.2$ W/(m K) and specific heat $c=2100$ J/(kg K); for water, specific heat $c_w=4200$ J/(kg K). Upward heat loss is counted positive.

\section*{Solution}

\subsection*{(a) The heat budget}

At constant pressure the heat removed equals the fall in enthalpy. In time $t$ the sky takes, per unit area,
\begin{equation}
Q=qt=(60\ \mathrm{W/m^2})(36000\ \mathrm{s})=2.160\ \mathrm{MJ/m^2}.
\end{equation}
Water already at 0 $^\circ$C needs no prior cooling. If all of $Q$ is latent heat, the frozen mass per area $m$ satisfies $mL=Q$, so
\begin{equation}
m=\frac{qt}{L}=\frac{2.160\times10^6\ \mathrm{J/m^2}}{3.34\times10^5\ \mathrm{J/kg}}
=6.47\ \mathrm{kg/m^2}.
\label{eq:mass}
\end{equation}
Two different depths describe this mass:
\begin{equation}
d=\frac{m}{\rho_w}=6.47\ \mathrm{mm},\qquad
s_0=\frac{m}{\rho_i}=7.05\ \mathrm{mm}.
\end{equation}
The first is the depth of liquid that has frozen; the second is the thickness of the resulting ice, which is larger because ice is less dense. To the accuracy of the data, the answer is 6.5 mm of water, or 7.1 mm of ice.

About a third of the tray stays liquid. Freezing all of its depth $D=10$ mm would take
\begin{equation}
t_D=\frac{\rho_wDL}{q}=\frac{3.34\times10^6\ \mathrm{J/m^2}}{60\ \mathrm{W/m^2}}
\approx 15.5\ \mathrm{h}.
\end{equation}
Equation \eqref{eq:mass} also gives a convenient scale. Each steady 1 W/m$^2$, acting for ten hours, changes the frozen depth by $36000/(3.34\times10^5)=0.108$ mm. This conversion measures the other heat flows below.

\subsection*{(b) The cost of cooling the ice}

Let $x$ be the depth below the top of the ice, $s(t)$ the ice thickness, and $\theta(x,t)$ the number of kelvins by which the ice is below 0 $^\circ$C. The base is insulated for now. Relative to liquid at 0 $^\circ$C, the enthalpy of a kilogram of ice is $-(L+c\theta)$: latent heat has been removed, and then sensible heat. The complete budget is therefore
\begin{equation}
qt=\rho_iLs+\rho_ic\int_0^s\theta\,dx .
\label{eq:full}
\end{equation}
Heat is drawn from the top, while the bottom of the ice is held at 0 $^\circ$C by the water. No part of the ice can then be warmer than 0 $^\circ$C, so $\theta\ge0$ and the integral cannot be negative. Hence
\begin{equation}
s\le\frac{qt}{\rho_iL}.
\end{equation}
The result of (a) is an upper bound for the stated heat flow. If some liquid were left supercooled, it too would hold a positive share of the removed heat, and the bound would still hold.

To size the correction we need the temperature profile. Heat diffuses through the ice in a time of order $s^2\rho_ic/k$, whereas the ice takes a time $\rho_iLs/q$ to grow. Their ratio is
\begin{equation}
\frac{s^2\rho_ic/k}{\rho_iLs/q}=\frac{cqs}{kL}
=\frac{(2100)(60)(0.00705)}{(2.2)(3.34\times10^5)}\approx1.2\times10^{-3}.
\end{equation}
The profile therefore adjusts much faster than the ice thickens. To leading order in this ratio the upward flux is the same at every depth. The temperature is 0 $^\circ$C minus $\theta$, and the upward flux is $k$ times the increase of temperature with depth, so
\begin{equation}
-k\frac{\partial\theta}{\partial x}=q,\qquad \theta(s)=0
\quad\Longrightarrow\quad \theta(x)=\frac{q(s-x)}{k}.
\end{equation}
At the surface, $x=0$, this gives
\begin{equation}
\theta_s=\frac{qs}{k}=\frac{(60)(0.00705)}{2.2}\ \mathrm K\approx0.19\ \mathrm K.
\label{eq:surface}
\end{equation}
The integral in Eq. \eqref{eq:full} is the area of a triangle of base $s$ and height $qs/k$:
\begin{equation}
\int_0^s\theta\,dx=\frac{qs^2}{2k},
\qquad
qt=\rho_iLs+\frac{\rho_icqs^2}{2k}.
\label{eq:storage}
\end{equation}
The second term divided by the first is $cqs/(2kL)\approx0.060\,\%$. The frozen depth falls from 6.467 to 6.463 mm. These digits display the correction; they do not claim such accuracy for a real tray.

The value 6.463 mm was also found without imposing Eq. \eqref{eq:full}. The time-dependent heat equation was solved numerically in the growing ice, with flux $q$ at the top and the local balance $\rho_iL\,ds/dt=-k\,\partial\theta/\partial x$ at the freezing front. The thin ice is a minor obstacle here: the supply of cooling, not conduction, sets the amount frozen.

\subsection*{(c) The size of the radiative loss}

A black surface at $T_0=273.15$ K emits $\sigma T_0^4=315.7$ W/m$^2$, where $\sigma$ is the Stefan--Boltzmann constant. The atmosphere returns much of this, but clear air is relatively transparent at wavelengths of roughly 8 to 13 $\mu$m. To find the emission in this window, start from Planck's law for the power emitted per area and wavelength,
\begin{equation}
M_\lambda=\frac{2\pi hc_0^2}{\lambda^5}\,
\frac{1}{e^{u}-1},\qquad u=\frac{hc_0}{\lambda k_BT_0},
\end{equation}
with $c_0$ the speed of light. Since $\lambda=hc_0/(k_BT_0u)$, the factor $\lambda^{-5}$ contributes $u^5$ and $|d\lambda|$ contributes $u^{-2}du$. The distribution in $u$ is thus proportional to $u^3/(e^u-1)$. Its integral over all $u>0$ is $\pi^4/15$, so the share emitted at wavelengths shorter than $\lambda$ is
\begin{equation}
F(\lambda)=\frac{15}{\pi^4}\int_u^\infty\frac{v^3\,dv}{e^v-1}.
\end{equation}
Expanding $1/(e^v-1)=\sum_{n\ge1}e^{-nv}$ and integrating each term by parts three times gives
\begin{equation}
F(\lambda)=\frac{15}{\pi^4}\sum_{n=1}^{\infty}e^{-nu}
\left(\frac{u^3}{n}+\frac{3u^2}{n^2}+\frac{6u}{n^3}+\frac{6}{n^4}\right).
\end{equation}
The window emission is
\begin{equation}
\sigma T_0^4\,[F(13\,\mu\mathrm m)-F(8\,\mu\mathrm m)]=93.2\ \mathrm{W/m^2}.
\end{equation}

Consider an idealised sky that is perfectly transparent in the window, with nothing radiating back there, and black at 0 $^\circ$C at all other wavelengths. Outside the window, a surface at 0 $^\circ$C absorbs as much as it emits. Its net loss is just its window emission: 93.2 W/m$^2$ if it is black, and $0.96\times93.2=89.5$ W/m$^2$ if its emissivity is $\varepsilon=0.96$ at all wavelengths, a rough value for water and ice. The given 60 W/m$^2$ is about two thirds of this scale.

Freezing the whole tray in ten hours needs $\rho_wDL/t=92.8$ W/m$^2$. This is close to the window loss just found, and the edges of the window are too rough to decide whether the idealised sky could freeze the whole tray. A sky colder than 0 $^\circ$C outside the window would allow a larger loss.

Now hold the sky fixed. Represent it by a black hemisphere at an effective temperature $T_{\rm sky}$, and let the surface absorb with the same $\varepsilon$ with which it emits:
\begin{equation}
q(T_s)=\varepsilon\sigma\left(T_s^4-T_{\rm sky}^4\right).
\end{equation}
Setting $q(T_0)=q_0=60$ W/m$^2$ and solving for the sky temperature gives
\begin{equation}
T_{\rm sky}=T_0\left(1-\frac{q_0}{\varepsilon\sigma T_0^4}\right)^{1/4}
=273.15\left(1-\frac{60}{0.96\times315.7}\right)^{1/4}\mathrm K
=258.5\ \mathrm K.
\end{equation}
This is about $-15$ $^\circ$C. It summarises the incoming radiation and is not the temperature of any particular layer of air.

As ice thickens, its surface cools and radiates less. For small $\theta_s$, expand the flux about $T_0$:
\begin{equation}
q=q_0-H\theta_s,\qquad
H=\left.\frac{dq}{dT_s}\right|_{T_0}=4\varepsilon\sigma T_0^3
=\frac{4(0.96)(315.7)}{273.15}\approx4.4\ \mathrm{W/(m^2K)}.
\end{equation}
Inserting $\theta_s=qs/k$ from Eq. \eqref{eq:surface} and collecting the terms in $q$,
\begin{equation}
q\left(1+\frac{Hs}{k}\right)=q_0
\quad\Longrightarrow\quad q=\frac{q_0}{1+Hs/k}.
\end{equation}
The cold stored in the ice can be kept as well. Its amount is $\rho_icq_0s^2/(2k)$ to leading order, and its time derivative is $\rho_icq_0s\dot s/k$. The rate form of the budget is therefore
\begin{equation}
\rho_iL\dot s\left(1+\frac{cq_0s}{kL}\right)=\frac{q_0}{1+Hs/k}.
\end{equation}
Multiply by the denominator on the right and drop the product of the two small corrections:
\begin{equation}
\rho_iL\dot s\left[1+\left(H+\frac{cq_0}{L}\right)\frac{s}{k}\right]=q_0.
\end{equation}
Integration from $s=0$ at $t=0$ yields
\begin{equation}
s+\left(H+\frac{cq_0}{L}\right)\frac{s^2}{2k}=\frac{q_0t}{\rho_iL}.
\label{eq:feedback}
\end{equation}
Here $cq_0/L\approx0.4$ W/(m$^2$K), so the bracket is about 4.8 W/(m$^2$K). The quadratic term takes about $4.8\times0.00705/(2\times2.2)\approx0.8\,\%$ of the budget. The numerical moving-front solution with the full fourth-power law gives 6.42 mm of frozen water, in agreement.

Equation \eqref{eq:feedback} contains two limits. For thin ice the linear term dominates and thickness grows in proportion to time. For thick ice under a fixed sky, conduction limits the growth. Dropping the small storage term, the linear and quadratic terms become equal at $s=2k/H\approx1$ m; well beyond this, the linearised model gives growth as $\sqrt t$. A 7 mm sheet is deep in the first regime.

\subsection*{(d) Air, base and initial warmth}

\paragraph{Air.} Let air at temperature $T_a$ exchange heat with the surface through a coefficient $h$. It supplies $h(T_a-T_s)$ by convection. Water vapour leaving the ice removes heat, because sublimation requires a latent heat $L_s$. If heat and vapour diffuse equally well through the air, which is roughly true, the vapour mass flux is $(h/c_p)(w_i-w_a)$. Here $c_p$ is the specific heat of air and $w$ the mass of vapour per mass of air, at the ice surface and in the air. For vapour pressure $e$ much smaller than the total pressure $p$, $w\approx0.622\,e/p$, where 0.622 is the ratio of the molar masses of water and air. Multiplying the mass flux by $L_s$ gives
\begin{equation}
q_{\rm sub}=\frac{h}{\gamma}(e_i-e_a),\qquad
\gamma=\frac{c_pp}{0.622L_s}.
\end{equation}
With $c_p=1005$ J/(kg K), $L_s=2.834$ MJ/kg and $p$ equal to one standard atmosphere, $\gamma=57.8$ Pa/K.

Take light air movement, $h=5$ W/(m$^2$K), and air at 2 $^\circ$C. At first the surface is at 0 $^\circ$C, and convection supplies $5\times2=10$ W/m$^2$. The calculation takes $e_i=612$ Pa as a rounded input for the vapour pressure of ice at 0 $^\circ$C. The Clausius--Clapeyron relation for liquid water, with a constant latent heat of 2.5 MJ/kg and the same pressure at 0 $^\circ$C, then gives 707 Pa for saturated air at 2 $^\circ$C. At 80\,\% relative humidity,
\begin{equation}
q_{\rm sub}=\frac{5}{57.8}\,(612-0.80\times707)\approx4.0\ \mathrm{W/m^2}.
\end{equation}
The air as a whole supplies $10-4=6$ W/m$^2$, leaving an initial net loss of 54 W/m$^2$. At 30\,\% humidity the same formula gives $q_{\rm sub}\approx34.6$ W/m$^2$. The air then removes $34.6-10=24.6$ W/m$^2$, although it is warmer than the ice, and the total loss starts at 84.6 W/m$^2$.

The change of sign occurs where convection and sublimation cancel:
\begin{equation}
h(T_a-T_0)=\frac h\gamma(e_i-e_a)
\quad\Longrightarrow\quad
e_a=e_i-\gamma(T_a-T_0).
\end{equation}
The coefficient $h$ drops out. For air at 2 $^\circ$C this is $612-57.8\times2\approx496$ Pa, or 70\,\% relative humidity. This threshold is for a surface at exactly 0 $^\circ$C; it falls by a few percentage points as the ice surface cools by 0.1 to 0.2 K. In air at this temperature that is clearly moister than the threshold, stronger air movement hinders freezing; in clearly drier air it helps.

The moving-front calculation, with the sky temperature fixed at 258.5 K, gives 5.71 mm at 80\,\% humidity and 8.84 mm at 30\,\%. Both lie slightly below the budgets from the initial fluxes, 5.82 and 9.12 mm. As the surface cools, radiation and sublimation weaken and convection from the air strengthens. All three effects enter $H$ in Eq. \eqref{eq:feedback}, now defined as the slope of the total surface flux. For the steady-loss, fixed-sky and two air cases, the numerical shortfall below the budget agrees with Eq. \eqref{eq:feedback} to within 3\,\% of the shortfall.

In the dry case some of the ice also disappears as vapour. Using the initial sublimation flux throughout gives
\begin{equation}
\frac{(34.6)(36000)}{2.834\times10^6}\ \mathrm{kg/m^2}
\approx0.44\ \mathrm{kg/m^2},
\end{equation}
equivalent to 0.44 mm of water. The conduction model neglects this thinning. About 8.4 mm remains frozen, still more than in (a). The 6.5 mm bound therefore belongs to radiation as the sole heat channel. With other channels, $q$ in the bound must be the total net loss.

\paragraph{A warm base.} Suppose 50 mm of foam with conductivity 0.035 W/(m K) separates the tray from ground at 5 $^\circ$C. With the tray base near 0 $^\circ$C, the leak is
\begin{equation}
b=\frac{(0.035)(5)}{0.050}\ \mathrm{W/m^2}=3.5\ \mathrm{W/m^2}.
\end{equation}
If this heat passes through the water to the freezing front, and the little stored in the water is neglected, $q$ becomes $q-b=56.5$ W/m$^2$. The frozen depth is then 6.09 mm at a fixed radiative loss of 60 W/m$^2$.

\paragraph{A warm start.} Let all 10 mm start at 5 $^\circ$C and reach 0 $^\circ$C before ice forms. The required heat is
\begin{equation}
\rho_wDc_w\Delta T=(1000)(0.010)(4200)(5)\ \mathrm{J/m^2}
=0.210\ \mathrm{MJ/m^2}.
\end{equation}
With the loss still held at 60 W/m$^2$, this leaves $2.160-0.210=1.950$ MJ/m$^2$ for freezing, or 5.84 mm. Ice may in fact form while deeper water is still warm, but this hardly changes the result. Heat diffuses through 10 mm of still water in a time of order ten minutes, so practically all the initial warmth has left the liquid long before the ten hours end.

\subsection*{Cases compared}

The second column gives the initial net heat loss, including air and base. Each row changes the ideal case separately, and every duration is ten hours.

\begin{center}
\begin{tabular}{lcc}
\hline
Case & Loss (W/m$^2$) & Frozen water (mm)\\
\hline
Latent heat alone & 60.0 & 6.47\\
Steady loss, cold ice included & 60.0 & 6.46\\
Fixed sky & 60.0 & 6.42\\
Fixed sky, air at 80\,\% humidity & 54.0 & 5.71\\
Fixed sky, air at 30\,\% humidity & 84.6 & 8.84\\
Foam base over 5 $^\circ$C ground & 56.5 & 6.09\\
Water starting at 5 $^\circ$C & 60.0 & 5.84\\
\hline
\end{tabular}
\end{center}

The cooling of the ice and its surface lowers the frozen depth by less than one per cent when air plays no part, and by about two to three per cent in the two air cases. In these examples the heat exchanged with air and base matters more. The dry-air row counts all water frozen, including ice that later sublimes.

\subsection*{The estimate beside a real tray}

A net loss of several tens of W/m$^2$ is a realistic order of magnitude for a surface near 0 $^\circ$C under a clear sky, and the chosen material properties are ordinary ones. Outdoors, however, air also exchanges heat with the tray. In the two examples above, this moves the frozen depth from 6.42 mm down to 5.71 mm or up to 8.84 mm. These cases keep the sky radiation fixed, although humidity and cloud also change it. If cloud halved the steady net loss to 30 W/m$^2$, the budget would halve to about 3.2 mm. For a real night, the first quantity to establish is thus the total net heat flux, averaged over the night. The numerical output following this text lists the main inputs and results.

\section*{Computed values}
\begin{verbatim}
net radiative loss: 60 W/m2
duration: 36000 s
latent heat of freezing: 334 kJ/kg
density of water: 1000 kg/m3
density of ice: 917 kg/m3
conductivity of ice: 2.2 W/(m K)
specific heat of ice: 2100 J/(kg K)
specific heat of water: 4200 J/(kg K)
heat removed: 2.160 MJ/m2
frozen mass, budget: 6.467 kg/m2
frozen liquid depth, budget: 6.467 mm
ice thickness, budget: 7.052 mm
frozen liquid depth, moving front: 6.463 mm
surface below 0 C at the end: 0.192 K
budget share spent cooling the ice: 0.060 %
tray depth: 10 mm
time to freeze tray at this loss: 15.5 h
loss needed to freeze tray in 10 h: 92.8 W/m2
black emission at 0 C: 315.7 W/m2
black emission at 0 C in 8-13 um: 93.2 W/m2
emissivity of surface: 0.96 (no unit)
effective sky temperature: 258.5 K
frozen depth, fixed sky: 6.418 mm
air transfer coefficient: 5 W/(m2 K)
air temperature: 2 C
saturation pressure in that air: 707 Pa
vapour pressure of ice at 0 C: 612 Pa
psychrometric constant gamma: 57.8 Pa/K
convective heating at 0 C: 10.0 W/m2
sublimation cooling, 80 % humidity: 4.0 W/m2
sublimation cooling, 30 % humidity: 34.6 W/m2
neutral relative humidity: 70 %
frozen depth, 80 % humidity: 5.71 mm
frozen depth, 30 % humidity: 8.84 mm
sublimed depth, 30 % humidity: 0.44 mm
foam thickness: 50 mm
foam conductivity: 0.035 W/(m K)
ground temperature: 5 C
heat leak through foam: 3.5 W/m2
frozen depth with foam leak: 6.09 mm
initial temperature, warm start: 5 C
heat to bring tray to 0 C: 0.210 MJ/m2
frozen depth after warm start: 5.84 mm
\end{verbatim}
